**Intermediate coupling in np²: levels, parent weights and the growth of ζ/F₂**

The levels of two equivalent p electrons, divided by F₂ = F²/25, depend on χ = ζ/F₂ alone, where F² is the quadrupole Slater integral and ζ the spin-orbit parameter. The program builds all 15 antisymmetric states from angular quadrature and spin matrices, and asserts that diagonalisation reproduces the closed formulas for levels and parent weights. It also asserts that the LS and jj weights of the lower state are equal at χ = 5 for J = 0 and at χ = 4 for J = 2. The fit must recover known parameters from synthetic spectra before it is applied to rough two-figure observed levels. The fitted χ rises from 0.019 in C to 8.1 in Pb, and only Pb lies beyond both crossings. A Dirac calculation with local exchange gives a 165-fold growth of ζ from C to Pb, while F₂ falls by a factor of 0.61. The radial solver is compared with hydrogenic Dirac splittings, F² with a direct double sum, and carbon's ζ with the first-order integral. For Pb the Dirac ζ is about 1.8 times the first-order value for a strictly nonrelativistic orbital in the same potential (4267 cm⁻¹). The program prints 1.74 because its first-order orbital keeps a small component, which raises the integral to 4384 cm⁻¹.

## Verification by program

```python
# RESULT UNDER TEST: the np^2 levels in intermediate coupling depend, in units
# of F2 = F^2/25 (F^2 = quadrupole Slater integral), only on chi = zeta/F2:
#   J=0: (5 - chi -+ R0)/2,        R0^2 = (15 + chi)^2 + 8 chi^2
#   J=1: -5 - chi/2
#   J=2: (-4 + chi/2 -+ R2)/2,     R2^2 = (6 - chi/2)^2 + 2 chi^2
# The lower J=0 (J=2) state is equally near its LS and jj parents at chi=5 (4).
# zeta = spin-orbit parameter of the p electron. Observed levels are entered
# only as rough two-figure values. An atomic Dirac calculation with local
# exchange shows why chi grows from C to Pb. Atomic units inside the solver.
import itertools
import numpy as np
from scipy import constants
from scipy.interpolate import BSpline
from scipy.linalg import eigh, solve_triangular
from scipy.optimize import brentq

LIGHT = 1.0 / constants.fine_structure
TO_CM = constants.physical_constants["hartree-inverse meter relationship"][0] / 100


# ---------- derived formulas ----------
def levels(chi):
    """Levels / F2 in the order J=0 low, J=1, J=2 low, J=2 high, J=0 high."""
    root0 = np.sqrt((15 + chi)**2 + 8 * chi**2)
    root2 = np.sqrt((6 - chi / 2)**2 + 2 * chi**2)
    return np.array([(5 - chi - root0) / 2, -5 - chi / 2,
                     (-4 + chi / 2 - root2) / 2, (-4 + chi / 2 + root2) / 2,
                     (5 - chi + root0) / 2])


def parent_weights(chi, J):
    """Weights of the triplet-P parent and of the jj parent in the lower state."""
    if J == 0:
        root = np.sqrt((15 + chi)**2 + 8 * chi**2)
        return (1 + (15 + chi) / root) / 2, (1 + (5 + 3 * chi) / root) / 2
    root = np.sqrt((6 - chi / 2)**2 + 2 * chi**2)
    return (1 + (6 - chi / 2) / root) / 2, (1 + (-2 + 1.5 * chi) / root) / 2


# ---------- independent road: all 15 antisymmetric two-electron states ----------
cosines, cos_weights = np.polynomial.legendre.leggauss(8)
angles = 2 * np.pi * np.arange(16) / 16
ct, ph = [a.ravel() for a in np.meshgrid(cosines, angles, indexing="ij")]
solid = np.repeat(cos_weights, 16) * 2 * np.pi / 16
st = np.sqrt(1 - ct**2)
unit = np.array([st * np.cos(ph), st * np.sin(ph), ct])
# matrix elements of n_i n_j between real p functions sqrt(3/4pi) n_a
quad = np.einsum("p,ip,jp,ap,bp->ijab", solid * 3 / (4 * np.pi),
                 unit, unit, unit, unit)
I2, I3, I6 = np.eye(2), np.eye(3), np.eye(6)
epsilon = np.array([[np.cross(I3[a], I3[b]) for b in range(3)] for a in range(3)])
orbital = [-1j * epsilon[k] for k in range(3)]
spin = [np.array([[0, 1], [1, 0]]) / 2, np.array([[0, -1j], [1j, 0]]) / 2,
        np.array([[1, 0], [0, -1]]) / 2]
antisym = np.zeros((36, 15))
for col, (a, b) in enumerate(itertools.combinations(range(6), 2)):
    antisym[6 * a + b, col] = 1 / np.sqrt(2)
    antisym[6 * b + a, col] = -1 / np.sqrt(2)


def reduce_pair(op):
    return antisym.T @ op @ antisym


def both(op):
    """One-electron operator summed over the two electrons."""
    return reduce_pair(np.kron(op, I6) + np.kron(I6, op))


legendre2 = -0.5 * np.eye(36)          # P2(cos angle between the electrons)
for i in range(3):
    for j in range(3):
        one = np.kron(quad[i, j], I2)
        legendre2 = legendre2 + 1.5 * np.kron(one, one)
repulsion = 25 * reduce_pair(legendre2)
l_dot_s = sum(np.kron(orbital[k], spin[k]) for k in range(3))
spin_orbit = both(l_dot_s)
S_ops = [both(np.kron(I3, spin[k])) for k in range(3)]
J_ops = [both(np.kron(orbital[k], I2)) + S_ops[k] for k in range(3)]
S_squared = sum(op @ op for op in S_ops)
J_squared = sum(op @ op for op in J_ops)
number_half = both((0.5 * I6 - l_dot_s) / 1.5)   # electrons with j = 1/2
j_values, j_vectors = np.linalg.eigh(J_squared)


def exact_block(chi, J):
    """Distinct levels and the two parent weights of the lowest state of given J."""
    sub = j_vectors[:, abs(j_values - J * (J + 1)) < 1e-8]
    ham = sub.conj().T @ (repulsion + chi * spin_orbit) @ sub
    energy, vec = np.linalg.eigh(ham)
    state = sub @ vec[:, 0]
    triplet = (state.conj() @ S_squared @ state).real / 2
    half = (state.conj() @ number_half @ state).real
    return energy[::2 * J + 1], triplet, half / (2 if J == 0 else 1)


def exact_levels(chi):
    e0, e1, e2 = [exact_block(chi, J)[0] for J in (0, 1, 2)]
    assert (len(e0), len(e1), len(e2)) == (2, 1, 2)
    return np.array([e0[0], e1[0], e2[0], e2[1], e0[1]])


for chi in (0.0, 0.03, 0.9, 4.0, 8.0, 40.0):
    assert np.allclose(exact_levels(chi), levels(chi), atol=1e-9)
    assert abs(exact_block(chi, 1)[1] - 1) < 1e-10      # J=1: pure triplet P
    assert abs(exact_block(chi, 1)[2] - 1) < 1e-10      # and pure (1/2,3/2)
    for J in (0, 2):
        assert np.allclose(exact_block(chi, J)[1:], parent_weights(chi, J), atol=1e-9)
crossing = {J: brentq(lambda x: exact_block(x, J)[1] - exact_block(x, J)[2], 1, 10)
            for J in (0, 2)}
assert abs(crossing[0] - 5) < 1e-8 and abs(crossing[2] - 4) < 1e-8
limit0, limit2 = exact_block(1e7, 0)[1], exact_block(1e7, 2)[1]
assert abs(limit0 - 2 / 3) < 1e-5 and abs(limit2 - 1 / 3) < 1e-5


def interval_ratio(chi):
    e = exact_levels(chi)
    return (e[2] - e[0]) / (e[1] - e[0])


assert abs(interval_ratio(1e-4) - 3) < 1e-3 and abs(interval_ratio(1e6) - 1) < 1e-4

# ---------- fit of chi and F2 to four excitation energies ----------
chi_grid = np.geomspace(1e-3, 1e2, 23001)
grid_levels = levels(chi_grid)
log_shape = np.log(grid_levels[1:] - grid_levels[0])


def fit(excitations):
    """Least squares in relative deviations; returns chi, F2, relative rms."""
    difference = np.log(excitations)[:, None] - log_shape
    best = np.argmin(difference.std(axis=0))
    return (chi_grid[best], np.exp(difference[:, best].mean()),
            difference[:, best].std())


for chi in (0.02, 1.7, 7.0):           # recover parameters from exact spectra
    synthetic = exact_levels(chi)
    found = fit(1234.0 * (synthetic[1:] - synthetic[0]))
    assert abs(found[0] / chi - 1) < 1e-3 and abs(found[1] / 1234 - 1) < 1e-3

# ---------- radial Dirac solver in a spline basis ----------
DEGREE, R_MAX = 6, 40.0
breaks = np.r_[0.0, np.geomspace(5e-5, R_MAX, 64)]
knots = np.r_[[0.0] * DEGREE, breaks, [R_MAX] * DEGREE]
gx, gw = np.polynomial.legendre.leggauss(8)
width = np.diff(breaks)
r = (breaks[:-1, None] + width[:, None] * (gx + 1) / 2).ravel()
weight = (width[:, None] * gw / 2).ravel()
root_w = np.sqrt(weight)
family = BSpline(knots, np.eye(len(knots) - DEGREE - 1), DEGREE)
spline, slope = family(r), family(r, nu=1)


def radial_basis(kappa):
    """Orthonormal large and kinetically balanced small functions at the nodes."""
    first = 1 if kappa in (-1, 0) else 2
    large = root_w[:, None] * spline[:, first:-1]
    moved = root_w[:, None] * (slope + kappa * spline / r[:, None])[:, first:-1]
    norm = np.sqrt((large**2).sum(axis=0))
    large, triangle = np.linalg.qr(large / norm)
    moved = solve_triangular(triangle.T, (moved / norm).T, lower=True).T
    small, coupling = np.linalg.qr(moved)
    return large, small, coupling


basis = {kappa: radial_basis(kappa) for kappa in (0, -1, 1, -2, 2, -3, 3, -4)}


def dirac_states(kappa, potential, count, light=LIGHT):
    """Lowest bound energies and node-weighted radial densities."""
    large, small, coupling = basis[kappa]
    n = large.shape[1]
    v_large = large.T @ (potential[:, None] * large)
    v_small = small.T @ (potential[:, None] * small) - 2 * light**2 * np.eye(n)
    ham = np.block([[v_large, light * coupling.T], [light * coupling, v_small]])
    energy, vec = eigh(ham, subset_by_index=[n, n + count - 1])
    return energy, (large @ vec[:n])**2 + (small @ vec[n:])**2


def multipole_potential(k, charge):
    """Integral of r<^k / r>^(k+1) over a node-weighted radial charge."""
    functions, _, coupling = basis[k]
    edge = (charge * r**k).sum() / R_MAX**k
    source = functions.T @ ((2 * k + 1) * charge / (root_w * r))
    inner = solve_triangular(coupling, source, trans="T")
    solution = functions @ solve_triangular(coupling, inner)
    return solution / (root_w * r) + edge * r**k / R_MAX**(k + 1)


def hydrogenic(Z, n, kappa):
    gamma = np.sqrt(kappa**2 - (Z / LIGHT)**2)
    return LIGHT**2 * ((1 + (Z / LIGHT / (n - abs(kappa) + gamma))**2)**-0.5 - 1)


# tolerance: polynomials represent the r^0.8 behaviour at a heavy point nucleus
for Z in (6, 82):
    split = dirac_states(-2, -Z / r, 1)[0][0] - dirac_states(1, -Z / r, 1)[0][0]
    exact_split = hydrogenic(Z, 2, -2) - hydrogenic(Z, 2, 1)
    assert abs(split / exact_split - 1) < 5e-3


def solve_atom(Z, shells):
    """Configuration-averaged ns^2 np^2 atom; shells = number of shells per l."""
    potential = -(1 + (Z - 1) / (1 + 0.536 * r * Z**(1 / 3) / 0.885)**2) / r
    for _ in range(90):
        charge, valence = np.zeros_like(r), {}
        for l, count in enumerate(shells):
            pairs = [(-1, 2)] if l == 0 else [(l, 2 * l), (-l - 1, 2 * l + 2)]
            for kappa, places in pairs:
                energy, density = dirac_states(kappa, potential, count)
                occupation = np.full(count, float(places))
                if l == 1:
                    occupation[-1] = places / 3
                    valence[kappa] = (energy[-1], density[:, -1])
                charge += density @ occupation
        assert abs(charge.sum() - Z) < 1e-6
        exchange = -(3 * charge / (weight * 4 * np.pi * r**2) / np.pi)**(1 / 3)
        updated = -Z / r + multipole_potential(0, charge) + exchange
        p_density = (valence[1][1] + 2 * valence[-2][1]) / 3
        change = (p_density * abs(updated - potential)).sum()
        if change < 2e-6:
            break
        potential = potential + 0.35 * (updated - potential)
    assert change < 2e-6, "self-consistency not reached"
    zeta = 2 / 3 * (valence[-2][0] - valence[1][0])
    slater2 = (p_density * multipole_potential(2, p_density)).sum()
    # direct double sum; its error comes from the kink of the kernel at r = r'
    lesser, greater = np.minimum.outer(r, r), np.maximum.outer(r, r)
    direct = p_density @ (lesser**2 / greater**3) @ p_density
    assert abs(direct / slater2 - 1) < 1e-2
    # first-order spin-orbit integral with a nearly nonrelativistic orbital; its
    # remaining small component raises the integral by about 3 % in Pb
    loose = dirac_states(1, potential, shells[1], 20 * LIGHT)[1][:, -1]
    z_eff = -potential * r
    force = z_eff / r**2 - np.gradient(z_eff, r) / r
    running = np.cumsum(loose * force / r) / (2 * LIGHT**2)
    half_radius = np.interp(running[-1] / 2, running, r)
    return dict(zeta=zeta * TO_CM, F2=slater2 / 25 * TO_CM,
                first=running[-1] * TO_CM, half=half_radius,
                mean=(p_density * r).sum())


# Z, shells per l, rough observed excitation energies in cm^-1 (two figures):
# J=1, lower J=2, upper J=2, upper J=0, counted from the J=0 ground level
atoms = {"C": (6, (2, 1), (16, 43, 10000, 22000)),
         "Si": (14, (3, 2), (77, 220, 6300, 15000)),
         "Ge": (32, (4, 3, 1), (560, 1400, 7100, 16000)),
         "Sn": (50, (5, 4, 2), (1700, 3400, 8600, 17000)),
         "Pb": (82, (6, 5, 3, 1), (7800, 11000, 21000, 29000))}

print("Equal LS and jj weight: chi = %.4f (J=0), %.4f (J=2)"
      % (crossing[0], crossing[2]))
print("Triplet-P weight, lower state, jj limit: J=0 %.4f, J=2 %.4f"
      % (limit0, limit2))
print("Interval ratio (J2-J0)/(J1-J0): LS limit %.3f, jj limit %.3f"
      % (interval_ratio(1e-4), interval_ratio(1e6)))
print("Level order below: J=1, J=2 low, J=2 high, J=0 high")
fits, ranges, computed = {}, {}, {}
for name, (Z, shells, rough) in atoms.items():
    rough = np.array(rough, float)
    chi, F2, rms = fits[name] = fit(rough)
    half_unit = 10**(np.floor(np.log10(rough)) - 1) / 2
    corners = [fit(rough + np.array(sign) * half_unit)[0]
               for sign in itertools.product((-1, 1), repeat=4)]
    ranges[name] = (min(corners), max(corners))
    model = F2 * (levels(chi)[1:] - levels(chi)[0])
    atom = computed[name] = solve_atom(Z, shells)
    assert rms < 0.10
    print("%s rough observed levels (cm^-1): " % name
          + ", ".join("%.0f" % x for x in rough))
    print("  fitted levels (cm^-1): " + ", ".join("%.0f" % x for x in model))
    print("  fit: zeta %.0f cm^-1, F2 %.0f cm^-1, relative rms %.1f %%"
          % (chi * F2, F2, 100 * rms))
    print("  fit: chi %.3g, rounding range %.3g to %.3g" % ((chi,) + ranges[name]))
    print("  interval ratio: rough observed %.2f, fitted %.2f"
          % (rough[1] / rough[0], model[1] / model[0]))
    print("  lower J=0 weights: 3P %.3f, jj %.3f" % parent_weights(chi, 0))
    print("  lower J=2 weights: 3P %.3f, jj %.3f" % parent_weights(chi, 2))
    print("  Dirac atom: zeta %.1f cm^-1, F2 %.0f cm^-1, chi %.3g"
          % (atom["zeta"], atom["F2"], atom["zeta"] / atom["F2"]))
    print("  first-order zeta %.1f cm^-1, half inside %.4f bohr"
          % (atom["first"], atom["half"]))
    print("  mean p radius %.2f bohr" % atom["mean"])

names = list(atoms)
for lighter, heavier in zip(names, names[1:]):
    assert ranges[lighter][1] < ranges[heavier][0]
    assert computed[lighter]["zeta"] < computed[heavier]["zeta"]
    assert computed[lighter]["half"] > computed[heavier]["half"]
assert ranges["Sn"][1] < 4 and ranges["Pb"][0] > 5
for name in names:                     # the unfitted atomic model gives the scale
    ratio = computed[name]["zeta"] / computed[name]["F2"] / fits[name][0]
    assert 0.5 < ratio < 2
zeta_growth = computed["Pb"]["zeta"] / computed["C"]["zeta"]
F2_change = computed["Pb"]["F2"] / computed["C"]["F2"]
assert zeta_growth > 50 and 1 / 3 < F2_change < 1
assert computed["Pb"]["half"] < 0.05 * computed["Pb"]["mean"]
assert abs(computed["C"]["zeta"] / computed["C"]["first"] - 1) < 0.03
enhancement = computed["Pb"]["zeta"] / computed["Pb"]["first"]
assert enhancement > 1.1
print("Dirac atoms, Pb/C: zeta factor %.0f, F2 factor %.2f"
      % (zeta_growth, F2_change))
print("Pb: Dirac zeta / first-order zeta (small component kept) = %.2f" % enhancement)
print("finished without a failed check")
```

It prints:

```
Equal LS and jj weight: chi = 5.0000 (J=0), 4.0000 (J=2)
Triplet-P weight, lower state, jj limit: J=0 0.6667, J=2 0.3333
Interval ratio (J2-J0)/(J1-J0): LS limit 3.000, jj limit 1.000
Level order below: J=1, J=2 low, J=2 high, J=0 high
C rough observed levels (cm^-1): 16, 43, 10000, 22000
  fitted levels (cm^-1): 15, 45, 9389, 23428
  fit: zeta 30 cm^-1, F2 1560 cm^-1, relative rms 5.8 %
  fit: chi 0.0194, rounding range 0.0183 to 0.0205
  interval ratio: rough observed 2.69, fitted 2.99
  lower J=0 weights: 3P 1.000, jj 0.668
  lower J=2 weights: 3P 1.000, jj 0.335
  Dirac atom: zeta 46.3 cm^-1, F2 1960 cm^-1, chi 0.0236
  first-order zeta 46.2 cm^-1, half inside 0.3289 bohr
  mean p radius 1.84 bohr
Si rough observed levels (cm^-1): 77, 220, 6300, 15000
  fitted levels (cm^-1): 76, 222, 6191, 15252
  fit: zeta 147 cm^-1, F2 1007 cm^-1, relative rms 1.3 %
  fit: chi 0.146, rounding range 0.141 to 0.151
  interval ratio: rough observed 2.86, fitted 2.90
  lower J=0 weights: 3P 1.000, jj 0.679
  lower J=2 weights: 3P 1.000, jj 0.350
  Dirac atom: zeta 167.8 cm^-1, F2 1358 cm^-1, chi 0.124
  first-order zeta 166.2 cm^-1, half inside 0.1218 bohr
  mean p radius 2.88 bohr
Ge rough observed levels (cm^-1): 560, 1400, 7100, 16000
  fitted levels (cm^-1): 561, 1399, 7069, 16064
  fit: zeta 913 cm^-1, F2 996 cm^-1, relative rms 0.3 %
  fit: chi 0.916, rounding range 0.879 to 0.955
  interval ratio: rough observed 2.50, fitted 2.49
  lower J=0 weights: 3P 0.994, jj 0.740
  lower J=2 weights: 3P 0.987, jj 0.445
  Dirac atom: zeta 992.0 cm^-1, F2 1344 cm^-1, chi 0.738
  first-order zeta 929.9 cm^-1, half inside 0.0485 bohr
  mean p radius 2.97 bohr
Sn rough observed levels (cm^-1): 1700, 3400, 8600, 17000
  fitted levels (cm^-1): 1698, 3394, 8694, 16868
  fit: zeta 2203 cm^-1, F2 898 cm^-1, relative rms 0.7 %
  fit: chi 2.45, rounding range 2.33 to 2.59
  interval ratio: rough observed 2.00, fitted 2.00
  lower J=0 weights: 3P 0.965, jj 0.829
  lower J=2 weights: 3P 0.905, jj 0.642
  Dirac atom: zeta 2360.4 cm^-1, F2 1232 cm^-1, chi 1.92
  first-order zeta 1988.3 cm^-1, half inside 0.0296 bohr
  mean p radius 3.32 bohr
Pb rough observed levels (cm^-1): 7800, 11000, 21000, 29000
  fitted levels (cm^-1): 7851, 10777, 21186, 29150
  fit: zeta 7255 cm^-1, F2 897 cm^-1, relative rms 1.2 %
  fit: chi 8.09, rounding range 7.72 to 8.48
  interval ratio: rough observed 1.41, fitted 1.37
  lower J=0 weights: 3P 0.855, jj 0.950
  lower J=2 weights: 3P 0.584, jj 0.937
  Dirac atom: zeta 7640.8 cm^-1, F2 1189 cm^-1, chi 6.43
  first-order zeta 4384.1 cm^-1, half inside 0.0174 bohr
  mean p radius 3.45 bohr
Dirac atoms, Pb/C: zeta factor 165, F2 factor 0.61
Pb: Dirac zeta / first-order zeta (small component kept) = 1.74
finished without a failed check
```
